# Two-Step Hole Freeze-Out in Silicon Doped with Indium and Boron: test program

```python
# Result under test: in silicon with many deep indium acceptors and few shallow
# boron acceptors, the hole density p(T) freezes out in two steps, with a
# shoulder at p = N_B centred where K_In*K_B = N_B^3/N_In.
# K_i = (N_v/g_i) exp(-E_i/kT): ionization constant of acceptor i (cm^-3)
# N_v: effective valence-band density of states; g_i: neutral-state degeneracy
# E_i: acceptor level above the valence edge (eV); N_D: donor density (cm^-3)
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln

KB = sc.k / sc.e                      # Boltzmann constant, eV/K
N_B, N_IN = 1e14, 1e17                # cm^-3
E_B, E_IN = 0.045, 0.155              # eV, rough typical levels
G = 4.0
MASS = 0.8                            # hole mass / m_e, for Si near 90 K; about 1.1 at 300 K
LEVELS = [(N_B, E_B, G), (N_IN, E_IN, G)]


def band_states(T, mass=MASS):
    return 2 * (2 * np.pi * mass * sc.m_e * sc.k * T / sc.h**2)**1.5 * 1e-6


def ion_constant(T, level, mass=MASS):
    g = level[2](T) if callable(level[2]) else level[2]
    return band_states(T, mass) / g * np.exp(-level[1] / (KB * T))


def holes(T, levels=LEVELS, donors=0.0, mass=MASS):
    pairs = [(lev[0], ion_constant(T, lev, mass)) for lev in levels]

    def charge(log_p):
        p = np.exp(log_p)
        return p + donors - sum(n * k / (k + p) for n, k in pairs)
    return np.exp(brentq(charge, -60.0, np.log(1e20), xtol=1e-13, rtol=1e-14))


def fractions(T, levels=LEVELS, donors=0.0):
    p = holes(T, levels, donors)
    return [ion_constant(T, lev) / (ion_constant(T, lev) + p) for lev in levels]


def local_energy(T, levels=LEVELS, donors=0.0):
    p = holes(T, levels, donors)
    w = [lev[0] * f * (1 - f)
         for lev, f in zip(levels, fractions(T, levels, donors))]
    top = sum(wi * (lev[1] + 1.5 * KB * T) for wi, lev in zip(w, levels))
    return top / (p + sum(w))


def crossing(levels=LEVELS, mass=MASS, target=N_B):
    return brentq(lambda T: np.log(holes(T, levels, mass=mass) / target),
                  40.0, 200.0)


def product_temperature(levels, flattest):
    (nb, eb, _), (ni, ei, _) = levels

    def mismatch(T):
        ratio = (eb + 1.5 * KB * T) / (ei + 1.5 * KB * T) if flattest else 1.0
        return (np.log(ion_constant(T, levels[0]))
                + np.log(ion_constant(T, levels[1]))
                - np.log(ratio**2 * nb**3 / ni))
    return brentq(mismatch, 25.0, 300.0)


# Canonical sum over ionization numbers in a finite crystal volume, with the
# number of ionized indium atoms cut off at 3000, beyond the weight that matters
def canonical_holes(T, volume):
    nb, ni = round(N_B * volume), round(N_IN * volume)
    i = np.arange(nb + 1)[:, None]
    j = np.arange(min(ni, 3000) + 1)[None, :]
    beta = 1 / (KB * T)

    def log_choose(n, k):
        return gammaln(n + 1) - gammaln(k + 1) - gammaln(n - k + 1)
    log_w = (log_choose(nb, i) - i * (np.log(G) + beta * E_B)
             + log_choose(ni, j) - j * (np.log(G) + beta * E_IN)
             + (i + j) * np.log(band_states(T) * volume) - gammaln(i + j + 1))
    weight = np.exp(log_w - log_w.max())
    return float((weight * (i + j)).sum() / weight.sum() / volume)


T_star = crossing()
canonical_errors = []
for T in (60.0, T_star, 120.0):
    error = canonical_holes(T, 1e-11) / holes(T) - 1
    canonical_errors.append(error)
    assert abs(error) < 3e-3          # finite-volume error of order 1/(p*volume)
half_volume_error = canonical_holes(60.0, 5e-12) / holes(60.0) - 1
assert abs(canonical_errors[0]) < abs(half_volume_error)


# Full Fermi-Dirac neutrality, with the band integrated numerically
def fermi_holes(T):
    kt = sc.k * T
    dos = (2 * MASS * sc.m_e / sc.hbar**2)**1.5 / (2 * np.pi**2) * kt**1.5 * 1e-6

    def band(y):                      # y = (Fermi level - valence edge)/kT
        return dos * quad(lambda u: 2 * u * u / (1 + np.exp(u * u + y)),
                          0, 9, epsabs=0, epsrel=1e-10)[0]

    def charge(y):
        ions = sum(n / (1 + g * np.exp(e / (KB * T) - y)) for n, e, g in LEVELS)
        return band(y) - ions
    return band(brentq(charge, -2.0, 40.0, xtol=1e-12))


degeneracy_shift = holes(300.0) / fermi_holes(300.0) - 1
assert abs(degeneracy_shift) < 2e-3   # nondegenerate limit, order p/N_v
assert abs(holes(T_star) / fermi_holes(T_star) - 1) < 1e-4

# Local activation energy against finite differences, with and without donors
for donors in (0.0, 1e13):
    for T in (40.0, 88.0, 120.0, 300.0):
        b, h = 1 / (KB * T), 1e-3 / (KB * T)
        slope = -(np.log(holes(1 / (KB * (b + h)), donors=donors))
                  - np.log(holes(1 / (KB * (b - h)), donors=donors))) / (2 * h)
        assert abs(slope / local_energy(T, donors=donors) - 1) < 1e-3
assert abs(local_energy(200.0) / ((E_IN + 1.5 * KB * 200) / 2) - 1) < 0.05
assert abs(local_energy(30.0) / ((E_B + 1.5 * KB * 30) / 2) - 1) < 0.05
assert abs(local_energy(30.0, donors=1e13) / (E_B + 1.5 * KB * 30) - 1) < 0.05

# Half ionization from full neutrality and from K_i = N_i/2
half_full, half_simple = [], []
for index, (low, high) in enumerate(((35.0, 120.0), (200.0, 700.0))):
    lev = LEVELS[index]
    half_full.append(brentq(lambda T: fractions(T)[index] - 0.5, low, high))
    half_simple.append(brentq(
        lambda T: np.log(2 * ion_constant(T, lev) / lev[0]), low, high))
    assert abs(half_full[-1] - half_simple[-1]) < 0.3

# Plateau centre, residual neutral boron, and flattest point
T_formula = product_temperature(LEVELS, False)
assert abs(T_formula - T_star) < 0.5


def plateau_log(T):
    return np.log(band_states(T)**2 * N_IN / (G**2 * N_B**3))


iterates = [100.0]
for _ in range(5):
    iterates.append((E_B + E_IN) / (KB * plateau_log(iterates[-1])))
assert abs(iterates[-1] - T_formula) < 0.001
error_factor = (iterates[3] - T_formula) / (iterates[2] - T_formula)
error_factor_formula = -3 / plateau_log(T_formula)
assert abs(error_factor / error_factor_formula - 1) < 0.02
f_b, f_in = fractions(T_star)
assert abs(N_IN * f_in / (N_B * (1 - f_b)) - 1) < 1e-6
neutral_formula = np.sqrt(N_IN / N_B) * np.exp(-(E_IN - E_B) / (2 * KB * T_star))
assert abs(neutral_formula / (1 - f_b) - 1) < 0.05


def flattest(levels, low, high):
    return minimize_scalar(lambda T: local_energy(T, levels), bounds=(low, high),
                           method="bounded", options={"xatol": 1e-5}).x


T_flat = flattest(LEVELS, 60.0, 130.0)
T_flat_formula = product_temperature(LEVELS, True)
assert abs(T_flat - T_flat_formula) < 3.0   # leading order in neutral fraction
assert T_flat < T_star and holes(T_flat) < N_B
dilute = [(1e10, E_B, G), (1e13, E_IN, G)]
dilute_shift = flattest(dilute, 35.0, 90.0) - product_temperature(dilute, True)
assert abs(dilute_shift) < 0.1              # sharp when few borons are neutral
T_low, T_high = crossing(target=0.9 * N_B), crossing(target=1.1 * N_B)

# Donors shift the plateau or remove it
p_donor = holes(T_star, donors=1e13)
assert abs(p_donor / (N_B - 1e13) - 1) < 0.05
min_over = min(local_energy(T, donors=2e14) for T in np.linspace(60, 100, 41))
assert min_over > 0.9 * E_IN


# Effects left out of the model, sized for this example. The excited In level is
# assumed 43 meV above the ground state; at about 4 meV, the position reported
# for Si:In, excited states would raise T* by about 1 K.
def lowered(T):
    p = holes(T)
    screen = p + sum(lev[0] * f * (1 - f) for lev, f in zip(LEVELS, fractions(T)))
    eps = 11.7 * sc.epsilon_0
    length = np.sqrt(eps * sc.k * T / (sc.e**2 * screen * 1e6))
    drop = sc.e / (4 * np.pi * eps * length)
    new = [(n, e - drop, g) for n, e, g in LEVELS]
    return drop, holes(T, new) / p - 1


excited = [(N_B, E_B, lambda T: 4 + 2 * np.exp(-0.023 / (KB * T))
            + 4 * np.exp(-0.030 / (KB * T))),
           (N_IN, E_IN, lambda T: 4 + 2 * np.exp(-0.043 / (KB * T)))]
deeper = [(N_B, E_B, G), (N_IN, 0.160, G)]
with_complex = LEVELS + [(1e14, 0.11, G)]
electrons = (band_states(600.0, 1.1) * band_states(600.0)
             * np.exp(-1.03 / (KB * 600)) / holes(600.0))
radius = sc.hbar / np.sqrt(2 * 0.3 * sc.m_e * E_IN * sc.e)

print(f"Inputs: N_B = {N_B:.1e}, N_In = {N_IN:.1e} cm^-3, g = {G:.0f}")
print(f"Inputs: E_B = {E_B:.3f}, E_In = {E_IN:.3f} eV, hole mass = {MASS} m_e")
print(f"N_v at 300 K = {band_states(300.0):.3e} cm^-3")
print("T (K) | p (cm^-3) | ionized B | ionized In | E_loc (meV)")
for T in (600, 400, 300, 200, 150, 120, 100, 90, 80, 60, 40, 30):
    fb, fi = fractions(float(T))
    print(f"{T:4d} | {holes(float(T)):.3e} | {fb:.4f} | {fi:.3e} | "
          f"{1e3 * local_energy(float(T)):.2f}")
print(f"Half ionization of In: full {half_full[1]:.2f} K, "
      f"K=N/2 {half_simple[1]:.2f} K")
print(f"Half ionization of B: full {half_full[0]:.2f} K, "
      f"K=N/2 {half_simple[0]:.2f} K")
print("Iteration for T*: " + ", ".join(f"{t:.3f}" for t in iterates) + " K")
print(f"Error factor per pass: observed {error_factor:.4f}, "
      f"formula {error_factor_formula:.4f}")
print(f"T* where p = N_B: full {T_star:.2f} K, formula {T_formula:.2f} K")
print(f"At T*: kT = {1e3 * KB * T_star:.3f} meV, "
      f"N_v = {band_states(T_star):.3e} cm^-3")
print(f"At T*: K_B = {ion_constant(T_star, LEVELS[0]):.3e}, "
      f"K_In = {ion_constant(T_star, LEVELS[1]):.3e} cm^-3")
print(f"At T*: neutral B = {N_B * (1 - f_b):.3e}, "
      f"ionized In = {N_IN * f_in:.3e} cm^-3")
print(f"Neutral B fraction at T*: full {1 - f_b:.4f}, "
      f"formula {neutral_formula:.4f}")
print(f"Flattest point (least E_loc): full {T_flat:.2f} K, formula {T_flat_formula:.2f} K")
print(f"At flattest point: p = {holes(T_flat):.3e} cm^-3, "
      f"E_loc = {1e3 * local_energy(T_flat):.2f} meV")
print(f"Flattest-point formula error, dilute case: {dilute_shift:.4f} K")
print(f"Window p = 0.9 to 1.1 N_B: {T_low:.2f} to {T_high:.2f} K")
print("Canonical sum minus neutrality, relative, at 60 K, T*, 120 K: "
      + ", ".join(f"{x:.1e}" for x in canonical_errors))
print(f"Same at 60 K with half the volume: {half_volume_error:.1e}")
print(f"Donors 1e13 cm^-3: p at T* = {p_donor:.3e}, "
      f"p at 30 K = {holes(30.0, donors=1e13):.3e} cm^-3")
print(f"Donors 1e13 cm^-3: E_loc at 30 K = "
      f"{1e3 * local_energy(30.0, donors=1e13):.2f} meV")
print(f"Donors 2e14 cm^-3: p at T* = {holes(T_star, donors=2e14):.3e} cm^-3, "
      f"least E_loc 60-100 K = {1e3 * min_over:.1f} meV")
for m in (0.6, 1.1):
    print(f"Hole mass {m} m_e: T* = {crossing(mass=m):.2f} K, "
          f"p at 300 K = {holes(300.0, mass=m):.3e} cm^-3")
print(f"E_In = 0.160 eV: T* = {crossing(deeper):.2f} K")
print(f"Excited acceptor states, In level assumed high: T* = {crossing(excited):.2f} K")
for name, T in (("T*", T_star), ("300 K", 300.0)):
    drop, change = lowered(T)
    print(f"Coulomb lowering at {name}: {1e3 * drop:.2f} meV, "
          f"p changes by {100 * change:.2f} %")
print(f"Nondegenerate error in p at 300 K: {100 * degeneracy_shift:.3f} %")
print(f"Thermal electrons at 600 K (gap 1.03 eV, mass 1.1 m_e): "
      f"{electrons:.2e} cm^-3")
print(f"In-C acceptor (1e14 cm^-3, 0.11 eV): p at T* changes by "
      f"{100 * (holes(T_star, with_complex) / N_B - 1):.2f} %")
print(f"In state radius (mass 0.3 m_e) = {radius * 1e9:.2f} nm, "
      f"N_In^(1/3)*radius = {(N_IN * 1e6)**(1 / 3) * radius:.3f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Inputs: N_B = 1.0e+14, N_In = 1.0e+17 cm^-3, g = 4
Inputs: E_B = 0.045, E_In = 0.155 eV, hole mass = 0.8 m_e
N_v at 300 K = 1.796e+19 cm^-3
T (K) | p (cm^-3) | ionized B | ionized In | E_loc (meV)
 600 | 8.791e+16 | 0.9837 | 8.781e-01 | 25.24
 400 | 5.740e+16 | 0.9703 | 5.730e-01 | 61.78
 300 | 2.836e+16 | 0.9652 | 2.827e-01 | 80.78
 200 | 5.410e+15 | 0.9707 | 5.313e-02 | 87.14
 150 | 1.037e+15 | 0.9792 | 9.394e-03 | 82.45
 120 | 2.428e+14 | 0.9837 | 1.444e-03 | 63.53
 100 | 1.098e+14 | 0.9770 | 1.213e-04 | 17.45
  90 | 9.740e+13 | 0.9581 | 1.584e-05 | 4.77
  80 | 9.097e+13 | 0.9086 | 1.168e-06 | 4.82
  60 | 5.486e+13 | 0.5486 | 6.999e-10 | 16.41
  40 | 6.608e+12 | 0.0661 | 9.780e-16 | 24.23
  30 | 6.236e+11 | 0.0062 | 2.082e-21 | 24.36
Half ionization of In: full 373.01 K, K=N/2 372.89 K
Half ionization of B: full 58.35 K, K=N/2 58.35 K
Iteration for T*: 100.000, 92.703, 93.553, 93.450, 93.462, 93.460 K
Error factor per pass: observed -0.1207, formula -0.1208
T* where p = N_B: full 93.35 K, formula 93.46 K
At T*: kT = 8.044 meV, N_v = 3.117e+18 cm^-3
At T*: K_B = 2.898e+15, K_In = 3.336e+09 cm^-3
At T*: neutral B = 3.336e+12, ionized In = 3.336e+12 cm^-3
Neutral B fraction at T*: full 0.0334, formula 0.0339
Flattest point (least E_loc): full 85.58 K, formula 86.68 K
At flattest point: p = 9.471e+13 cm^-3, E_loc = 3.94 meV
Flattest-point formula error, dilute case: -0.0185 K
Window p = 0.9 to 1.1 N_B: 78.83 to 100.07 K
Canonical sum minus neutrality, relative, at 60 K, T*, 120 K: -1.8e-04, -3.0e-05, -9.5e-05
Same at 60 K with half the volume: -3.5e-04
Donors 1e13 cm^-3: p at T* = 9.065e+13, p at 30 K = 3.508e+10 cm^-3
Donors 1e13 cm^-3: E_loc at 30 K = 48.69 meV
Donors 2e14 cm^-3: p at T* = 3.225e+12 cm^-3, least E_loc 60-100 K = 151.6 meV
Hole mass 0.6 m_e: T* = 96.30 K, p at 300 K = 2.361e+16 cm^-3
Hole mass 1.1 m_e: T* = 90.27 K, p at 300 K = 3.444e+16 cm^-3
E_In = 0.160 eV: T* = 95.44 K
Excited acceptor states, In level assumed high: T* = 93.52 K
Coulomb lowering at T*: 0.56 meV, p changes by 0.43 %
Coulomb lowering at 300 K: 6.64 meV, p changes by 11.15 %
Nondegenerate error in p at 300 K: 0.023 %
Thermal electrons at 600 K (gap 1.03 eV, mass 1.1 m_e): 1.06e+14 cm^-3
In-C acceptor (1e14 cm^-3, 0.11 eV): p at T* changes by 0.83 %
In state radius (mass 0.3 m_e) = 0.91 nm, N_In^(1/3)*radius = 0.042
ALL CHECKS PASSED
```
